# Cavity Born-Oppenheimer surfaces with the photon displacement as a slow coordinate: verification in Python

```python
"""Cavity Born-Oppenheimer (CBO) approximation, tested on a 1D model.

Result under test: for H = P^2/(2M) + p^2/2 + Hc(R,q),
    Hc = He(R) + (w q - lam mu)^2 / 2,   mu = R - r,
the ground eigenvalue E0(R,q) of Hc is a potential surface for the ion
coordinate R and the photon displacement coordinate q. Its slopes obey the
Hellmann-Feynman theorem, and the neglected couplings F = <k|d 0> give a
diagonal correction and an increase of inertia.
Symbols: r electron coordinate, w cavity frequency, lam light-matter coupling,
M ion mass. He holds the electron kinetic energy, a harmonic confinement and
a soft-Coulomb attraction to the ion. Hartree atomic units throughout.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100
M, CONFINEMENT, SOFTENING, LAM = 2000.0, 0.2, 1.0, 0.05

# Electron on a sinc grid. Its 0.4 bohr spacing makes the curvatures along R
# about 6e-5 a.u. too large and the harmonic polaritons about 0.2 cm^-1 too high.
r = np.linspace(-8, 8, 41)
spacing = r[1] - r[0]
separation = np.subtract.outer(np.arange(r.size), np.arange(r.size))
safe = np.where(separation == 0, 1, separation)
parity = np.where(separation % 2 == 0, 1.0, -1.0)
kinetic_r = np.where(separation == 0, np.pi**2 / 3,
                     2 * parity / safe**2) / (2 * spacing**2)
derivative_r = np.where(separation == 0, 0.0, parity / (safe * spacing))


def cbo_matrix(R, q, w, lam):
    potential = (0.5 * CONFINEMENT * r**2
                 - 1 / np.sqrt((r - R)**2 + SOFTENING**2)
                 + 0.5 * (w * q - lam * (R - r))**2)
    return kinetic_r + np.diag(potential)


def surface(R, q, w, lam, basis=None):
    """Energies, states, slopes of E0 and couplings <k|d0>, k > 0."""
    U = np.eye(r.size) if basis is None else basis
    E, C = np.linalg.eigh(U.T @ cbo_matrix(R, q, w, lam) @ U)
    field = w * q - lam * (R - r)
    dH_dR = -(r - R) / ((r - R)**2 + SOFTENING**2)**1.5 - lam * field
    dH_dq = w * field
    states = U @ C
    row_R = states.T @ (dH_dR * states[:, 0])
    row_q = states.T @ (dH_dq * states[:, 0])
    gaps = E[1:] - E[0]
    return dict(E=E, C=C, gaps=gaps, slope_R=row_R[0], slope_q=row_q[0],
                F_R=-row_R[1:] / gaps, F_q=-row_q[1:] / gaps)


def energy(R, q, w, lam):
    return np.linalg.eigvalsh(cbo_matrix(R, q, w, lam))[0]


def oscillator_dvr(n, mass, frequency):
    """Points, kinetic energy and derivative in an oscillator basis."""
    a = np.diag(np.sqrt(np.arange(1, n + 2)), 1)
    x, d = (a + a.T) / np.sqrt(2), (a - a.T) / np.sqrt(2)
    points, V = np.linalg.eigh(x[:n, :n])
    scale = 1 / np.sqrt(mass * frequency)
    T = V.T @ (-0.5 * (d @ d)[:n, :n]) @ V / (mass * scale**2)
    return points * scale, T, V.T @ d[:n, :n] @ V / scale


def lowest(H, count):
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


# Cavity tuned to the harmonic vibration without cavity
step = 1e-3
k_free = (surface(step, 0, 0, 0)["slope_R"]
          - surface(-step, 0, 0, 0)["slope_R"]) / (2 * step)
w = np.sqrt(k_free / M)

# Minimal-coupling and length forms have the same spectrum (clamped ion)
w_g, lam_g, R_g, n_g = 0.3, 0.2, 0.5, 20
a = np.diag(np.sqrt(np.arange(1, n_g + 2)), 1)
Q_big = (a + a.T) / np.sqrt(2 * w_g)
Q, Q2 = Q_big[:n_g, :n_g], (Q_big @ Q_big)[:n_g, :n_g]
I_r, I_f = np.eye(r.size), np.eye(n_g)
common = (np.kron(cbo_matrix(R_g, 0, 0, 0), I_f)
          + np.kron(I_r, np.diag(w_g * (np.arange(n_g) + 0.5))))
velocity = (common + lam_g * np.kron(-1j * derivative_r, Q)
            + 0.5 * lam_g**2 * np.kron(I_r, Q2))
dipole = np.diag(R_g - r)
length = (common - w_g * lam_g * np.kron(dipole, Q)
          + 0.5 * lam_g**2 * np.kron(dipole @ dipole, I_f))
gauge_difference = np.max(np.abs(lowest(velocity, 4) - lowest(length, 4)))
assert gauge_difference < 1e-6

# Slopes against finite differences of the energy
R1, q1 = 0.4, 5.0
point = surface(R1, q1, w, LAM)
fd_R = (energy(R1 + 1e-4, q1, w, LAM) - energy(R1 - 1e-4, q1, w, LAM)) / 2e-4
fd_q = (energy(R1, q1 + 0.1, w, LAM) - energy(R1, q1 - 0.1, w, LAM)) / 0.2
assert abs(fd_R - point["slope_R"]) < 1e-8
assert abs(fd_q - point["slope_q"]) < 1e-9
mu1 = point["C"][:, 0]**2 @ (R1 - r)

# Derivative couplings against differentiated eigenvectors
for name, dR, dq in (("F_R", 1e-3, 0.0), ("F_q", 0.0, 1.0)):
    plus = surface(R1 + dR, q1 + dq, w, LAM)["C"][:, 0]
    minus = surface(R1 - dR, q1 - dq, w, LAM)["C"][:, 0]
    plus = plus * np.sign(plus @ point["C"][:, 0])
    minus = minus * np.sign(minus @ point["C"][:, 0])
    numeric = point["C"][:, 1:].T @ (plus - minus) / (2 * (dR + dq))
    assert np.max(np.abs(numeric - point[name])) \
        < 1e-4 * np.max(np.abs(point[name]))

# Second derivatives at the minimum R = q = 0
origin = surface(0, 0, w, LAM)
r_k0 = origin["C"][:, 1:].T @ (r * origin["C"][:, 0])
alpha = 2 * np.sum(r_k0**2 / origin["gaps"])
Z_star = 1 - 2 * np.sum(r_k0 * origin["F_R"])
h_qq = w**2 * (1 - LAM**2 * alpha)
h_qR = -w * LAM * Z_star
h_RR = (surface(step, 0, w, LAM)["slope_R"]
        - surface(-step, 0, w, LAM)["slope_R"]) / (2 * step)
fd_qq = (energy(0, 1, w, LAM) + energy(0, -1, w, LAM)
         - 2 * energy(0, 0, w, LAM))
fd_qR = (energy(step, 1, w, LAM) - energy(step, -1, w, LAM)
         - energy(-step, 1, w, LAM) + energy(-step, -1, w, LAM)) / (4 * step)
assert abs(fd_qq / h_qq - 1) < 1e-5
assert abs(fd_qR / h_qR - 1) < 1e-4
hessian = np.array([[h_RR / M, h_qR / np.sqrt(M)], [h_qR / np.sqrt(M), h_qq]])
harmonic = np.sqrt(np.linalg.eigvalsh(hessian))
splitting_formula = LAM * abs(Z_star) / np.sqrt(M)
assert abs((harmonic[1] - harmonic[0]) / splitting_formula - 1) < 0.02

# At the relaxed q, E0 is <He> plus the electronic dipole fluctuation energy.
# <He> is taken in the state that the cavity term has slightly distorted.
q_min = minimize_scalar(lambda x: energy(R1, x, w, LAM), bounds=(-50, 50),
                        method="bounded", options={"xatol": 1e-7}).x
relaxed = surface(R1, q_min, w, LAM)
density = relaxed["C"][:, 0]**2
mu_relaxed = density @ (R1 - r)
variance = density @ (R1 - r)**2 - mu_relaxed**2
ground = relaxed["C"][:, 0]
bare_energy = ground @ cbo_matrix(R1, 0, 0, 0) @ ground
assert abs(q_min - LAM * mu_relaxed / w) < 1e-3
assert abs(relaxed["E"][0] - bare_energy - 0.5 * LAM**2 * variance) < 1e-9

# Full electron-ion-photon problem in a compact common electronic space
n_R, n_q, n_e = 12, 10, 16
R_pts, T_R, D_R = oscillator_dvr(n_R, M, w)
q_pts, T_q, D_q = oscillator_dvr(n_q, 1.0, w)
snapshots = []
for R in R_pts:
    snapshots.append(surface(R, 0, w, LAM)["C"][:, :3])
    for strong_q in (-600, 600):
        snapshots.append(surface(R, strong_q, w, LAM)["C"][:, :1])
U = np.linalg.svd(np.hstack(snapshots), full_matrices=False)[0][:, :n_e]

full = np.zeros((n_R, n_q, n_e, n_R, n_q, n_e))
trial = np.zeros((n_R, n_q, n_e, n_R, n_q))
E0, E0_grid, diagonal = (np.zeros((n_R, n_q)) for _ in range(3))
B_RR, B_Rq, B_qq = (np.zeros((n_R, n_q)) for _ in range(3))
reference = surface(0, 0, w, LAM, U)["C"][:, 0]
for i, R in enumerate(R_pts):
    for j, q in enumerate(q_pts):
        s = surface(R, q, w, LAM, U)
        full[i, j, :, i, j, :] += U.T @ cbo_matrix(R, q, w, LAM) @ U
        psi = s["C"][:, 0]
        trial[i, j, :, i, j] = psi * np.sign(psi @ reference)
        E0[i, j], E0_grid[i, j] = s["E"][0], energy(R, q, w, LAM)
        F_R, F_q, gaps = s["F_R"], s["F_q"], s["gaps"]
        diagonal[i, j] = np.sum(F_R**2) / (2 * M) + np.sum(F_q**2) / 2
        B_RR[i, j] = np.sum(F_R**2 / gaps) / M**2
        B_Rq[i, j] = np.sum(F_R * F_q / gaps) / M
        B_qq[i, j] = np.sum(F_q**2 / gaps)
for e in range(n_e):
    for j in range(n_q):
        full[:, j, e, :, j, e] += T_R
    for i in range(n_R):
        full[i, :, e, i, :, e] += T_q
size = n_R * n_q
full = full.reshape(size * n_e, size * n_e)
trial = trial.reshape(size * n_e, size)
product_state = lowest(trial.T @ full @ trial, 3)
complete = lowest(full, 3)

T_slow = np.kron(T_R, np.eye(n_q)) + np.kron(np.eye(n_R), T_q)
G_R, G_q = np.kron(D_R, np.eye(n_q)), np.kron(np.eye(n_R), D_q)
inertia = (G_R @ (B_RR.reshape(-1, 1) * G_R)
           + G_q @ (B_qq.reshape(-1, 1) * G_q)
           + G_R @ (B_Rq.reshape(-1, 1) * G_q)
           + G_q @ (B_Rq.reshape(-1, 1) * G_R))
cbo = lowest(T_slow + np.diag(E0.ravel()), 3)
cbo_grid = lowest(T_slow + np.diag(E0_grid.ravel()), 3)
with_diagonal = lowest(T_slow + np.diag((E0 + diagonal).ravel()), 3)
corrected = lowest(T_slow + np.diag((E0 + diagonal).ravel()) + inertia, 3)


def transitions(levels):
    return levels[1:] - levels[0]


space_error = np.max(np.abs(transitions(cbo) - transitions(cbo_grid)))
assert space_error < 1e-7
assert cbo[0] < complete[0] < product_state[0]
assert abs(with_diagonal[0] - product_state[0]) \
    < 0.01 * (product_state[0] - cbo[0])
assert np.all(np.abs(transitions(complete) - transitions(corrected))
              < 0.3 * np.abs(transitions(complete)
                             - transitions(with_diagonal)))


# Photon coordinate alone: clamped ion, stronger coupling
def clamped(frequency, lam, R, n=24):
    q, T, D = oscillator_dvr(n, 1.0, frequency)
    data = [surface(R, x, frequency, lam) for x in q]
    H = np.zeros((n, r.size, n, r.size))
    for j, x in enumerate(q):
        H[j, :, j, :] += cbo_matrix(R, x, frequency, lam)
    for e in range(r.size):
        H[:, e, :, e] += T
    E = np.array([s["E"][0] for s in data])
    diag = np.array([np.sum(s["F_q"]**2) / 2 for s in data])
    B = np.array([np.sum(s["F_q"]**2 / s["gaps"]) for s in data])
    single = T + np.diag(E)
    improved = single + np.diag(diag) + D @ (B[:, None] * D)
    return [np.diff(lowest(h, 2))[0] for h in
            (H.reshape(n * r.size, -1), single, improved)]


lam_c, R_c = 0.2, 0.5
gap_c = surface(R_c, 0, 0, lam_c)["gaps"][0]
scan = {f: clamped(f, lam_c, R_c) for f in (0.01, 0.02, gap_c)}
error = {f: v[1] - v[0] for f, v in scan.items()}
growth = error[0.02] / error[0.01]
assert 7 < growth < 9
assert abs(scan[0.02][2] - scan[0.02][0]) < 0.15 * abs(error[0.02])
assert abs(error[gap_c]) / scan[gap_c][0] > 0.05

print(f"ion mass M = {M:.0f} m_e; confinement constant = {CONFINEMENT} a.u.")
print(f"softening length = {SOFTENING} bohr; coupling lambda = {LAM} a.u.")
print(f"cavity-free force constant = {k_free:.6f} a.u.")
print(f"cavity = vibration frequency = {w:.7f} Eh = {w*TO_CM:.2f} cm^-1")
print(f"electronic gap at R=q=0 = {origin['gaps'][0]:.5f} Eh")
print(f"electronic gap / cavity frequency = {origin['gaps'][0]/w:.1f}")
print(f"gauge test, largest level difference = {gauge_difference:.1e} Eh")
print(f"test point: R = {R1} bohr, q = {q1} a.u.")
print(f"E0 there = {point['E'][0]:.7f} Eh; <mu> = {mu1:.6f} a.u.")
print(f"dE0/dR: formula {point['slope_R']:.8f}, difference {fd_R:.8f} a.u.")
print(f"dE0/dq: formula {point['slope_q']:.4e}, difference {fd_q:.4e} a.u.")
print(f"coupling F_R to first excited, size = {abs(point['F_R'][0]):.5f} a.u.")
print(f"coupling F_q to first excited, size = {abs(point['F_q'][0]):.4e} a.u.")
print(f"relaxed q at R={R1} bohr = {q_min:.4f} a.u.")
print(f"dipole variance there = {variance:.5f} a.u.")
print(f"fluctuation energy there = {0.5*LAM**2*variance:.4e} Eh")
print(f"polarizability alpha_lambda = {alpha:.5f} a.u.")
print(f"dipole derivative Z* = {Z_star:.5f} e")
print(f"E_RR = {h_RR:.6f}; E_qq = {h_qq:.5e}; E_qR = {h_qR:.5e} a.u.")
print(f"splitting lambda|Z*|/sqrt(M) = {splitting_formula*TO_CM:.3f} cm^-1")
for label, pair in (("harmonic", harmonic), ("CBO", transitions(cbo)),
                    ("CBO + diagonal", transitions(with_diagonal)),
                    ("CBO + diagonal + inertia", transitions(corrected)),
                    ("full Hamiltonian", transitions(complete))):
    lo, hi = pair * TO_CM
    print(f"{label}: {lo:.4f}, {hi:.4f}; splitting {hi-lo:.4f} cm^-1")
print(f"compact-space error of CBO transitions = {space_error*TO_CM:.1e} cm^-1")
print(f"ground energy, CBO lower bound = {cbo[0]:.9f} Eh")
print(f"ground energy, full Hamiltonian = {complete[0]:.9f} Eh")
print(f"ground energy, product upper bound = {product_state[0]:.9f} Eh")
print(f"ground energy, CBO + diagonal = {with_diagonal[0]:.9f} Eh")
D_ion = np.sum(origin["F_R"]**2) / (2 * M)
D_photon = np.sum(origin["F_q"]**2) / 2
print(f"diagonal correction at R=q=0, ion part = {D_ion:.4e} Eh")
print(f"diagonal correction at R=q=0, photon part = {D_photon:.4e} Eh")
print(f"clamped ion: R = {R_c} bohr, lambda = {lam_c} a.u.")
print(f"clamped ion: electronic gap = {gap_c:.5f} Eh")
for f, (exact_f, cbo_f, improved_f) in scan.items():
    print(f"w={f:.5f}: full {exact_f:.8f}, CBO {cbo_f:.8f} Eh, "
          f"error {100*(cbo_f/exact_f-1):.4f} %")
print(f"w=0.02 with diagonal and inertia terms = {scan[0.02][2]:.8f} Eh")
print(f"CBO error ratio, w=0.02 to w=0.01 = {growth:.3f}")
print("PASS")
```

Running it gives:

```
ion mass M = 2000 m_e; confinement constant = 0.2 a.u.
softening length = 1.0 bohr; coupling lambda = 0.05 a.u.
cavity-free force constant = 0.114761 a.u.
cavity = vibration frequency = 0.0075750 Eh = 1662.52 cm^-1
electronic gap at R=q=0 = 0.68449 Eh
electronic gap / cavity frequency = 90.4
gauge test, largest level difference = 2.9e-10 Eh
test point: R = 0.4 bohr, q = 5.0 a.u.
E0 there = -0.5703527 Eh; <mu> = 0.174872 a.u.
dE0/dR: formula 0.04502475, difference 0.04502475 a.u.
dE0/dq: formula 2.2067e-04, difference 2.2067e-04 a.u.
coupling F_R to first excited, size = 0.32313 a.u.
coupling F_q to first excited, size = 4.7946e-04 a.u.
relaxed q at R=0.4 bohr = 1.1333 a.u.
dipole variance there = 0.73463 a.u.
fluctuation energy there = 9.1829e-04 Eh
polarizability alpha_lambda = 2.11800 a.u.
dipole derivative Z* = 0.42361 e
E_RR = 0.115340; E_qq = 5.70766e-05; E_qR = -1.60442e-04 a.u.
splitting lambda|Z*|/sqrt(M) = 103.946 cm^-1
harmonic: 1609.4160, 1713.7745; splitting 104.3585 cm^-1
CBO: 1607.4828, 1712.2321; splitting 104.7494 cm^-1
CBO + diagonal: 1607.4265, 1712.1906; splitting 104.7641 cm^-1
CBO + diagonal + inertia: 1607.3718, 1712.1077; splitting 104.7360 cm^-1
full Hamiltonian: 1607.3718, 1712.1078; splitting 104.7360 cm^-1
compact-space error of CBO transitions = 8.5e-08 cm^-1
ground energy, CBO lower bound = -0.572372067 Eh
ground energy, full Hamiltonian = -0.572342783 Eh
ground energy, product upper bound = -0.572342465 Eh
ground energy, CBO + diagonal = -0.572342465 Eh
diagonal correction at R=q=0, ion part = 2.9714e-05 Eh
diagonal correction at R=q=0, photon part = 1.1088e-07 Eh
clamped ion: R = 0.5 bohr, lambda = 0.2 a.u.
clamped ion: electronic gap = 0.70696 Eh
w=0.01000: full 0.00959353, CBO 0.00959360 Eh, error 0.0007 %
w=0.02000: full 0.01918609, CBO 0.01918666 Eh, error 0.0030 %
w=0.70696: full 0.59424124, CBO 0.67681197 Eh, error 13.8952 %
w=0.02 with diagonal and inertia terms = 0.01918609 Eh
CBO error ratio, w=0.02 to w=0.01 = 8.025
PASS
```
